# Internal Fields in a Periodic Superlattice of Two Polar Insulators: test program

```python
"""
Internal fields of a periodic two-layer insulating superlattice.
Result under test (atomic units, D = E + 4 pi P_total):
  E1 = 4 pi (P2 - P1 - s) l2 / (l2 eps1 + l1 eps2),   E2 = -E1 l1 / l2
P1, P2: zero-field polarizations; eps1, eps2: dielectric constants;
l1, l2: thicknesses; s: free sheet charge at interface 1|2 (-s at 2|1),
zero in the basic result. The potential is periodic.
Tests: (a) a self-consistent quantum chain with Berry-phase polarization,
(b) a finite-volume Poisson solution, (c) a nonlinear Landau model.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, fsolve

BOHR = sc.physical_constants["Bohr radius"][0]
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]
POL_AU = sc.e / BOHR**2                       # C/m^2


def fields_au(P1, P2, eps1, eps2, l1, l2, s=0.0):
    """Derived formula; l1 and l2 may share any length unit."""
    E1 = 4 * np.pi * (P2 - P1 - s) * l2 / (l2 * eps1 + l1 * eps2)
    return np.array([E1, -E1 * l1 / l2])


# ---------- (a) quantum chain: two sites per cell, two electrons per cell
CELL = 5.0                                    # angstrom
AREA = 40.0                                   # angstrom^2 per chain
SPACING = CELL / 2
SHEET = sc.e / sc.epsilon_0 * 1e10 / AREA     # field jump, V/angstrom per e
T_INTER = 0.5                                 # eV, hopping between cells
MIX = 0.4


def sheet_fields(charge):
    """Fields in the gaps after each charged plane, periodic potential."""
    field = SHEET * np.cumsum(charge)
    return field - field.mean()


def site_potential(charge):
    field = sheet_fields(charge)
    return -SPACING * np.concatenate(([0.0], np.cumsum(field)[:-1]))


def bulk_state(t_intra, delta, nk=400):
    """Berry-phase dipole per cell / cell length (e), and site charges."""
    k = 2 * np.pi * np.arange(nk) / nk
    charge = np.zeros(2)
    for _ in range(300):
        onsite = np.array([-delta, delta]) - site_potential(charge)
        H = np.zeros((nk, 2, 2), complex)
        H[:, 0, 0], H[:, 1, 1] = onsite
        H[:, 0, 1] = -(t_intra + T_INTER * np.exp(-1j * k))
        H[:, 1, 0] = H[:, 0, 1].conj()
        u = np.linalg.eigh(H)[1][:, :, 0]
        new = 1 - 2 * np.mean(abs(u)**2, axis=0)
        change = np.max(abs(new - charge))
        charge = charge + MIX * (new - charge)
        if change < 1e-12:
            break
    assert change < 1e-12
    # Site positions are 0 and half a cell.
    phase = np.exp(-1j * 2 * np.pi / nk * np.array([0.0, 0.5]))
    overlap = np.sum(u.conj() * np.roll(u, -1, axis=0) * phase, axis=1)
    center = -np.angle(np.prod(overlap / abs(overlap))) / (2 * np.pi)
    return 0.5 - 2 * center, charge


def supercell(t_intra, delta, external=None, start=None, trial_steps=None):
    """Cell-averaged fields (V/angstrom), final gap and smallest gap met (eV).

    With trial_steps the iteration only runs that long, unconverged.
    """
    ncell = len(t_intra)
    n = 2 * ncell
    external = np.zeros(n) if external is None else external
    bare = np.empty(n)
    bare[0::2], bare[1::2] = -delta, delta
    hop = np.full(n, T_INTER)
    hop[0::2] = t_intra
    H0 = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        H0[i, j] = H0[j, i] = -hop[i]
    charge = np.zeros(n) if start is None else start.copy()
    smallest = np.inf
    for _ in range(trial_steps or 400):
        onsite = bare - site_potential(charge + external)
        energy, c = np.linalg.eigh(H0 + np.diag(onsite))
        gap = energy[ncell] - energy[ncell - 1]
        smallest = min(smallest, gap)
        new = 1 - 2 * np.sum(c[:, :ncell]**2, axis=1)
        change = np.max(abs(new - charge))
        charge = charge + MIX * (new - charge)
        if change < 1e-11:
            break
    assert trial_steps or change < 1e-11, (change, smallest)
    field = sheet_fields(charge + external).reshape(ncell, 2).mean(axis=1)
    return field, gap, smallest


def dielectric_constant(t_intra, delta, ncell=30, s=0.005):
    """Screening of two weak opposite external sheets in one material."""
    external = np.zeros(2 * ncell)
    external[0], external[ncell] = s, -s
    f = supercell(np.full(ncell, t_intra), np.full(ncell, delta), external)[0]
    return SHEET * s / (f[ncell // 4] - f[3 * ncell // 4])


def field_free_start(qA, qB, nA, nB):
    """Bulk charges plus interface charge: zero mean field in every cell."""
    start = np.r_[np.tile(qA, nA), np.tile(qB, nB)]
    step = (qB[1] - qA[1]) / 2
    start[2 * nA] += step
    start[0] -= step
    cell_fields = sheet_fields(start).reshape(-1, 2).mean(axis=1)
    assert np.max(abs(cell_fields)) < 1e-9
    return start


tA, dA, tB = 2.0, 0.5, 4.0                   # eV
pA, qA = bulk_state(tA, dA)
dB = brentq(lambda d: bulk_state(tB, d)[0] - pA + 0.006, 0.2, 2.0,
            xtol=1e-10)
pB, qB = bulk_state(tB, dB)
epsA, epsB = dielectric_constant(tA, dA), dielectric_constant(tB, dB)
to_au = (BOHR * 1e10)**2 / AREA
chain_formula = fields_au(pA * to_au, pB * to_au, epsA, epsB, 15, 10) \
    * FIELD_AU * 1e-10
chain, gaps = [], []
for nA, nB in ((15, 10), (30, 20)):
    hops = np.r_[np.full(nA, tA), np.full(nB, tB)]
    deltas = np.r_[np.full(nA, dA), np.full(nB, dB)]
    f, gap, smallest_bulk_start = supercell(
        hops, deltas, start=field_free_start(qA, qB, nA, nB))
    chain.append(np.array([f[nA // 2], f[nA + nB // 2]]))
    gaps.append(gap)
# Larger cell again, from zero charges, to see whether its gap collapses.
smallest_zero_start = supercell(hops, deltas, trial_steps=30)[2]
chain_limit = 2 * chain[1] - chain[0]         # removes the 1/thickness term
chain_error = np.max(abs(chain_limit / chain_formula - 1))
D_mismatch = abs(epsA * chain[1][0] + SHEET * pA
                 - epsB * chain[1][1] - SHEET * pB) / (SHEET * abs(pB - pA))
# One percent allows for the weak nonlinear response of the chain.
assert chain_error < 0.01, (chain_error, chain, chain_formula)
assert D_mismatch < 0.01, D_mismatch
assert 0 < gaps[1] < gaps[0]

# ---------- (b) example: nm, MV/cm, uC/cm^2
l1, l2 = 3.0, 2.0
P1, P2 = 18.0, 15.0
eps1, eps2 = 30.0, 35.0
EPS0 = sc.epsilon_0 * 1e10                    # uC/cm^2 per MV/cm


def fields(P1, P2, s=0.0):
    p = 0.01 / POL_AU
    return fields_au(P1 * p, P2 * p, eps1, eps2, l1, l2, s * p) \
        * FIELD_AU * 1e-8


def poisson(s=0.0, grade=0):
    """Mid-layer fields and displacement from a periodic potential solve."""
    M = 500
    h = (l1 + l2) / M
    n1 = round(l1 / h)
    w = (np.arange(M) < n1).astype(float)
    if grade:
        w = np.mean([np.roll(w, j) for j in range(-grade // 2, grade // 2)],
                    axis=0)
    eps = EPS0 * (w * eps1 + (1 - w) * eps2)
    pol = w * P1 + (1 - w) * P2
    I = np.eye(M)
    grad = (np.roll(I, 1, axis=1) - I) / h
    div = I - np.roll(I, -1, axis=1)
    A = -div @ (eps[:, None] * grad)
    rhs = -div @ pol
    rhs[n1] += s
    rhs[0] -= s
    A[0], rhs[0] = I[0], 0.0                  # potential reference
    E = -grad @ np.linalg.solve(A, rhs)
    D = eps * E + pol
    mid = [n1 // 2, (n1 + M) // 2]
    return E[mid], D[mid]


E = fields(P1, P2)
E_num, D_num = poisson()
D_formula = (l1 * P1 / eps1 + l2 * P2 / eps2) / (l1 / eps1 + l2 / eps2)
assert np.allclose(E_num, E, rtol=1e-6)
assert np.allclose(D_num, D_formula, rtol=1e-6)
trap_density = 1e13                           # cm^-2, rough
trap = -sc.e * trap_density * 1e6 * 1e4 / 1e4  # uC/cm^2, electrons at 1|2
E_trap = fields(P1, P2, trap)
assert np.allclose(poisson(trap)[0], E_trap, rtol=1e-6)
assert np.max(abs(poisson(P2 - P1)[0])) < 1e-6
E_graded = poisson(grade=50)[0]               # 50 grid steps = 0.5 nm


# ---------- (c) nonlinear ferroelectric response
def landau(P1, P2):
    """Double-well layers with the same P and eps at zero field."""
    def layer_field(P, Ps, eps):
        return (P**3 / Ps**2 - P) / (2 * EPS0 * (eps - 1))

    def equations(x):
        a, b = layer_field(x[0], P1, eps1), layer_field(x[1], P2, eps2)
        return [EPS0 * a + x[0] - EPS0 * b - x[1], l1 * a + l2 * b]
    x, _, flag, message = fsolve(equations, [P1, P2], xtol=1e-12,
                                 full_output=True)
    assert np.max(np.abs(equations(x))) < 1e-8, message
    return np.array([layer_field(x[0], P1, eps1),
                     layer_field(x[1], P2, eps2)])


E_landau = landau(P1, P2)
nonlinear = E_landau[0] / E[0] - 1
P2_close = P1 - 0.1 * (P1 - P2)
nonlinear_close = landau(P1, P2_close)[0] / fields(P1, P2_close)[0] - 1
assert abs(nonlinear_close) < 0.2 * abs(nonlinear)
P_turn = P1 / np.sqrt(3)
E_switch = (P_turn - P_turn**3 / P1**2) / (2 * EPS0 * (eps1 - 1))

# ---------- other neglected effects, from rough typical parameters
drop = abs(E[0]) * l1 * 0.1                   # MV/cm * nm = 0.1 V
band_gap, breakdown = 5.5, 4.0                # eV, MV/cm
pyro, heating = 0.005, 60.0                   # uC/cm^2/K, K
E_hot = fields(P1 - pyro * heating, P2)
depth, mass, attempt = 1.0, 0.3, 1e13         # eV, electron masses, 1/s
kappa = np.sqrt(2 * mass * sc.m_e * depth * sc.e) / sc.hbar
tunnel = np.exp(-2 * kappa * l1 * 1e-9)
assert drop < band_gap and np.max(abs(E)) < breakdown

print("QUANTUM CHAIN (model, no named material)")
print(f"cell length {CELL:.1f} angstrom, area {AREA:.1f} angstrom^2")
print(f"hopping in cell A, B: {tA:.2f}, {tB:.2f} eV")
print(f"hopping between cells: {T_INTER:.2f} eV")
print(f"site energies +/- A, B: {dA:.4f}, {dB:.4f} eV")
print(f"Berry polarization*area A, B: {pA:.5f}, {pB:.5f} e")
print(f"dielectric constant A, B: {epsA:.4f}, {epsB:.4f}")
for label, f, g in zip(("15+10", "30+20"), chain, gaps):
    print(f"{label} cells: E = {f[0]:.6f}, {f[1]:.6f} V/angstrom")
    print(f"{label} cells: gap = {g:.3f} eV")
print(f"30+20, smallest gap, bulk start: {smallest_bulk_start:.3f} eV")
print(f"30+20, smallest gap, zero start: {smallest_zero_start:.3f} eV")
print(f"size shift of E_A: {100*(chain[1][0]/chain[0][0]-1):.3f} %")
print(f"extrapolated E: {chain_limit[0]:.6f}, {chain_limit[1]:.6f} V/angstrom")
print(f"formula E: {chain_formula[0]:.6f}, {chain_formula[1]:.6f} V/angstrom")
print(f"largest formula error: {100*chain_error:.3f} %")
print(f"D mismatch / polarization jump: {100*D_mismatch:.3f} %")
print("EXAMPLE (rough hafnia-zirconia regime)")
print(f"thickness 1, 2: {l1:.1f}, {l2:.1f} nm")
print(f"zero-field P 1, 2: {P1:.1f}, {P2:.1f} uC/cm2")
print(f"dielectric constant 1, 2: {eps1:.0f}, {eps2:.0f}")
print(f"formula E1, E2: {E[0]:.4f}, {E[1]:.4f} MV/cm")
print(f"same E1, E2: {E[0]*0.01:.6f}, {E[1]*0.01:.6f} V/angstrom")
print(f"Poisson E1, E2: {E_num[0]:.4f}, {E_num[1]:.4f} MV/cm")
print(f"common D (SI convention): {D_formula:.3f} uC/cm2")
print(f"potential drop in layer 1: {drop:.4f} V")
print("NEGLECTED EFFECTS")
print(f"Landau E1, E2: {E_landau[0]:.4f}, {E_landau[1]:.4f} MV/cm")
print(f"Landau change of E1: {100*nonlinear:.2f} %")
print(f"same, P difference 10x smaller: {100*nonlinear_close:.2f} %")
print(f"Landau switching field, layer 1: {E_switch:.3f} MV/cm")
print(f"0.5 nm graded interfaces, E1: {E_graded[0]:.4f} MV/cm")
print(f"0.5 nm graded interfaces, E2: {E_graded[1]:.4f} MV/cm")
print(f"trapped electrons assumed: {trap_density:.1e} cm^-2")
print(f"E1 with trapped electrons: {E_trap[0]:.4f} MV/cm")
print(f"density for full compensation: {(P1-P2)*1e-6/sc.e:.3e} cm^-2")
print(f"trap depth {depth:.1f} eV, mass {mass:.1f} m_e")
print(f"tunnelling factor through layer 1: {tunnel:.2e}")
print(f"attempt rate {attempt:.0e} 1/s, time {1/(attempt*tunnel):.1e} s")
print(f"pyroelectric loss {pyro:.3f} uC/cm2/K, heating {heating:.0f} K")
print(f"E1 if only layer 1 loses P: {E_hot[0]:.4f} MV/cm")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"largest field / breakdown: {np.max(abs(E))/breakdown:.3f}")
print(f"rough band gap: {band_gap:.1f} eV")
print(f"drop energy / band gap: {drop/band_gap:.4f}")
print("success")
```

Output:

```
QUANTUM CHAIN (model, no named material)
cell length 5.0 angstrom, area 40.0 angstrom^2
hopping in cell A, B: 2.00, 4.00 eV
hopping between cells: 0.50 eV
site energies +/- A, B: 0.5000, 0.6645 eV
Berry polarization*area A, B: 0.05540, 0.04940 e
dielectric constant A, B: 1.8634, 1.4470
15+10 cells: E = -0.006822, 0.009975 V/angstrom
15+10 cells: gap = 2.801 eV
30+20 cells: E = -0.006776, 0.010034 V/angstrom
30+20 cells: gap = 2.295 eV
30+20, smallest gap, bulk start: 2.295 eV
30+20, smallest gap, zero start: 0.150 eV
size shift of E_A: -0.676 %
extrapolated E: -0.006729, 0.010094 V/angstrom
formula E: -0.006729, 0.010093 V/angstrom
largest formula error: 0.013 %
D mismatch / polarization jump: 0.011 %
EXAMPLE (rough hafnia-zirconia regime)
thickness 1, 2: 3.0, 2.0 nm
zero-field P 1, 2: 18.0, 15.0 uC/cm2
dielectric constant 1, 2: 30, 35
formula E1, E2: -0.4107, 0.6160 MV/cm
same E1, E2: -0.004107, 0.006160 V/angstrom
Poisson E1, E2: -0.4107, 0.6160 MV/cm
common D (SI convention): 16.909 uC/cm2
potential drop in layer 1: 0.1232 V
NEGLECTED EFFECTS
Landau E1, E2: -0.4331, 0.6497 MV/cm
Landau change of E1: 5.46 %
same, P difference 10x smaller: 0.64 %
Landau switching field, layer 1: 1.349 MV/cm
0.5 nm graded interfaces, E1: -0.4163 MV/cm
0.5 nm graded interfaces, E2: 0.6112 MV/cm
trapped electrons assumed: 1.0e+13 cm^-2
E1 with trapped electrons: -0.1914 MV/cm
density for full compensation: 1.872e+13 cm^-2
trap depth 1.0 eV, mass 0.3 m_e
tunnelling factor through layer 1: 4.88e-08
attempt rate 1e+13 1/s, time 2.1e-06 s
pyroelectric loss 0.005 uC/cm2/K, heating 60 K
E1 if only layer 1 loses P: -0.3696 MV/cm
rough breakdown field: 4.0 MV/cm
largest field / breakdown: 0.154
rough band gap: 5.5 eV
drop energy / band gap: 0.0224
success
```
